## Transformation kinetics of a copper film with nuclei at its bottom interface

A fine-grained film of thickness $h$ fills $0\le z\le h$ and is unbounded laterally. At time $t=0$ recrystallization nuclei lie in the plane $z=0$ as a Poisson process with $N$ points per area, and no others form later. Each new grain grows into fine-grained material at the same constant speed $v$ in every direction and stops where it meets another new grain or a film surface. The growth distance is $R=vt$, and $X$ is the expected transformed volume fraction. Two abbreviations are used throughout:

$$q=\sqrt{\pi N},\qquad F(x)=e^{-x^2}\int_0^x e^{s^2}\,ds .$$

$F$ is the Dawson function, and $qR$ and $qh$ are pure numbers.

### Problem 1. Survival of a point at height $z$

Show that a point at height $z$ is still untransformed at growth distance $R$ with probability

$$P(z,R)=\begin{cases}e^{-q^2(R^2-z^2)}, & z<R,\\ 1, & z>R.\end{cases}$$

**Solution.** First, impingement has to be dealt with. Let $A$ be the nucleus nearest to a point $p$, at distance $d$. No grain can reach $p$ before its growth distance is $d$. For any point $p'$ on the straight segment from $A$ to $p$, the triangle inequality gives, for every other nucleus $B$,

$$|Bp'|\ge |Bp|-|p'p|\ge |Ap|-|p'p|=|Ap'| .$$

So no other grain reaches $p'$ earlier than the grain from $A$ does. The segment lies inside the film, because a slab is convex. Hence $p$ is transformed when $R$ reaches $d$, and impingement does not change this time.

The point is therefore untransformed if no nucleus lies within distance $R$ of it. For $z>R$ the sphere of radius $R$ about the point misses the plane $z=0$, and $P=1$. For $z<R$ it cuts the plane in a disc of area $\pi(R^2-z^2)$, which contains on average $a=\pi N(R^2-z^2)$ nuclei. If $m$ points are placed independently in an area $m/N$, the chance that all miss the disc is $(1-a/m)^m$. As $m\to\infty$ this tends to $e^{-a}$, which is the stated result.

### Problem 2. The fraction before the grains reach the top

Derive $X$ for $R\le h$, and find its rate of change with $R$.

**Solution.** The expected untransformed fraction is the average of $P$ over the thickness. The layer $R<z<h$ contributes its full thickness:

$$1-X=\frac1h\left[\int_0^R e^{-q^2(R^2-z^2)}\,dz+(h-R)\right].$$

With $s=qz$ the integral becomes

$$\frac{e^{-q^2R^2}}{q}\int_0^{qR}e^{s^2}\,ds=\frac{F(qR)}{q},$$

and therefore

$$\boxed{X=\frac Rh-\frac{F(qR)}{qh}\qquad(R\le h).}$$

Differentiating the definition of $F$ gives $F'(x)=1-2xF(x)$, so that

$$\frac{dX}{dR}=\frac{1-F'(qR)}{h}=\frac{2qR\,F(qR)}{h}.$$

A flat front starting from the whole interface would give $X=R/h$. The mean transformed thickness $hX$ lags behind this front by

$$\lambda(R)=R-hX=\frac{F(qR)}{q}.$$

### Problem 3. The fraction after the grains reach the top

Derive $X$ for $R>h$ and show that $X$ and $dX/dR$ are continuous at $R=h$.

**Solution.** Now every height in the film satisfies $z<R$, and the average runs from 0 to $h$:

$$\boxed{1-X=\frac{e^{-q^2R^2}}{h}\int_0^h e^{q^2z^2}\,dz=e^{-q^2(R^2-h^2)}\,\frac{F(qh)}{qh}\qquad(R>h).}$$

At $R=h$ both laws give $1-X=F(qh)/(qh)$. The derivative of the second law is

$$\frac{dX}{dR}=2q^2R\,(1-X),$$

which tends to $2qF(qh)$ as $R\to h$ from above. The result of Problem 2 has the same value at $R=h$.

### Problem 4. Limits and the local Avrami exponent

The local Avrami exponent is the slope

$$n=\frac{d\ln[-\ln(1-X)]}{d\ln t}.$$

Find $n$ at early times, at $R=h$ and at late times. Find also how the lag $\lambda$ behaves for $qR\gg1$ and where it is largest.

**Solution.** Since $v$ is constant, $d\ln t=d\ln R$. For $R\le h$ the derivative from Problem 2 gives

$$n=\frac{2qR^2F(qR)}{h\,(1-X)\,\ln[1/(1-X)]}.$$

*Early times.* From $F(x)=x-\tfrac23x^3+\dots$ it follows that

$$X\to\frac{2q^2R^3}{3h}=\frac{N}{h}\,\frac{2\pi R^3}{3},$$

which is the volume of separate hemispheres per film volume. Hence $n\to3$.

*Arrival at the top.* Inserting $1-X=F(qh)/(qh)$ at $R=h$ gives

$$n(h)=\frac{2q^2h^2}{\Lambda},\qquad \Lambda=\ln\frac{qh}{F(qh)}.$$

*Late times.* For $R>h$ the law of Problem 3 gives $-\ln(1-X)=q^2(R^2-h^2)+\Lambda$, and so

$$n=\frac{2q^2R^2}{q^2(R^2-h^2)+\Lambda}.$$

This tends to 2 as $R\to\infty$. Its derivative with respect to $q^2R^2$ has the sign of $\Lambda-q^2h^2$, so $n$ falls towards 2 from above if $\Lambda<q^2h^2$.

*Thin film.* For $h\to0$ at fixed $N$ and $R$, $F(qh)/(qh)\to1$ and $1-X\to e^{-\pi NR^2}$. This is the Avrami law for discs growing in a plane.

*Lag.* L'Hôpital's rule applied to the ratio of $\int_0^x e^{s^2}ds$ and $e^{x^2}/(2x)$ gives

$$\frac{e^{x^2}}{e^{x^2}\left(1-\frac{1}{2x^2}\right)}\to1 ,$$

so $F(x)\to1/(2x)$ and $\lambda\to1/(2\pi NR)$ for $qR\gg1$. The lag vanishes at $R=0$ and decays at large $qR$, so it has a maximum. There $F'=0$, that is $2xF(x)=1$. At any such point $F''=-2F-2xF'=-2F<0$. Every stationary point is thus a maximum, and there can be only one. Its position is $x_m=$ 0.924, and the largest lag is

$$\lambda_{\max}=\frac{1}{2qx_m}\quad\text{at}\quad R=\frac{x_m}{q},$$

provided that $x_m/q\le h$.

### Problem 5. A thick copper pad

A plated copper pad is 10 µm thick and has 1 nucleus per µm² at its bottom interface. Model it as the laterally unbounded film above, with an assumed growth speed of 0.5 nm/s. Find the course of the transformation, the time to half transformation, and the time at which the untransformed fraction has fallen to 10⁻⁶.

**Solution.** The data give $q=$ 1.77 µm⁻¹ and $qh=$ 17.7. The laws of Problems 2 and 4 then yield the following values, the last row being the arrival at the top surface.

| $R$ (µm) | $t$ (s) | $X$ | $n$ |
|---|---|---|---|
| 0.1 | 200 | 2.07 × 10⁻⁴ | 2.98 |
| 0.5 | 1000 | 0.0195 | 2.48 |
| 2 | 4000 | 0.192 | 1.22 |
| 5 | 10000 | 0.497 | 1.46 |
| 10 | 20000 | 0.9984 | 97.5 |

The exponent starts near 3, drops below 2 while the joined grains advance as a layer, and is far above 3 when they reach the top. No single Avrami exponent describes this model pad.

*Lag.* The largest lag behind a flat front is 305 nm, at $R=$ 0.521 µm.

*Half transformation.* At $R=h$ more than half the film is transformed, so the law for $R\le h$ applies. Setting $X=\tfrac12$ and $y=qR$ gives

$$y-F(y)=\frac{qh}{2},$$

with the root $y=$ 8.92. The growth distance is 5.032 µm, and the time is 1.006 × 10⁴ s. The lag at this moment is 31.8 nm.

*Completion.* At $R=h$ the untransformed fraction is $F(qh)/(qh)=$ 0.00159. The required fraction $\varepsilon=$ 10⁻⁶ is smaller, so the law for $R>h$ applies. Solving it for $R$ gives

$$R_\varepsilon=\sqrt{h^2+\frac{1}{q^2}\ln\frac{F(qh)}{qh\,\varepsilon}} .$$

The result is $R_\varepsilon=$ 10.12 µm, reached at $t=$ 2.023 × 10⁴ s. This is 233 s after the grains first touch the top surface. For a given transformed fraction, the growth distance depends on $h$ and $N$ but not on $v$, so the time $t=R/v$ scales as $1/v$ with the assumed speed.